# Why only the singly charged HfO2 oxygen vacancy gives an EPR signal

## The result

Electron paramagnetic resonance (EPR) detects an oxygen vacancy through unpaired electron spin, not through its charge. The singly charged vacancy $V_O^{+}$ holds one electron in the gap. Its ground level is a spin doublet, which a magnetic field splits by a microwave quantum. The doubly charged vacancy $V_O^{2+}$ holds no gap electron. The closed-shell neutral vacancy $V_O^{0}$ holds two, paired into a singlet with no partner level within microwave reach.

Two conditions belong to this statement. The neutral vacancy's silence is assured here by a singlet that lies below the lowest triplet by much more than $kT$ and the microwave quantum. And "visible" means that the transition is allowed: a film must still contain enough $V_O^{+}$, with a narrow enough line. A missing signal therefore does not prove that vacancies are absent.

## Counting electrons and the absorption they give

In the ionic picture, oxygen in HfO2 is O$^{2-}$. Removing a neutral O atom leaves two electrons behind, so a vacancy of charge $q$ (in units of $e$) has

$$N=2-q$$

electrons in its gap states. The other electrons fill closed shells, and the Hf 5d states outside the vacancy are taken as empty. Thus $N=1$ for $V_O^{+}$, 0 for $V_O^{2+}$ and 2 for $V_O^{0}$.

Let the static field $B$ point along $z$ and the microwave magnetic field along $x$. For spin alone,

$$H_Z=g\mu_B B S_z .$$

By the golden rule, the rate from state $i$ to state $f$ is proportional to $|\langle f|S_x|i\rangle|^2$. Stimulated emission has the same matrix element, so net absorption depends on the difference of the populations $p$:

$$W=\sum_{E_f-E_i=h\nu}(p_i-p_f)|\langle f|S_x|i\rangle|^2 .$$

For $V_O^{+}$ the energies are $\pm g\mu_BB/2$. They differ by $g\mu_BB$, so resonance requires

$$h\nu=g\mu_BB .$$

The matrix element of $S_x$ between the two states is $1/2$. Their Boltzmann populations differ by

$$p_--p_+=\frac{e^{h\nu/2kT}-e^{-h\nu/2kT}}{e^{h\nu/2kT}+e^{-h\nu/2kT}}=\tanh\frac{h\nu}{2kT},$$

and therefore $W_+=\frac14\tanh(h\nu/2kT)$. A microwave field along $z$ would act through $S_z$, which does not connect the two states.

At 9.5 GHz the quantum is $3.93\times10^{-5}$ eV. With the free-electron value $g_e=2.0023$, resonance falls at 339 mT. At 300 K, where $kT=0.02585$ eV, the polarization is $7.6\times10^{-4}$ and $W_+=1.90\times10^{-4}$. For $V_O^{2+}$ there is no gap spin on which the microwave field could act, so $W=0$ in this description.

## Why spin-orbit coupling does not reverse the answer

Hafnium is heavy, so spin is not strictly conserved. Time reversal $\Theta$ gives an argument that survives this. For $N$ electrons $\Theta^2=(-1)^N$, and at zero magnetic field $\Theta$ commutes with the Hamiltonian, spin-orbit coupling included.

Take odd $N$ and suppose a level had just one state $\psi$. Then $\Theta\psi$ would have to be $c\psi$. Because $\Theta$ conjugates complex numbers,

$$\Theta^2\psi=\Theta(c\psi)=c^*\Theta\psi=|c|^2\psi .$$

This contradicts $\Theta^2\psi=-\psi$. Every level is therefore at least doubly degenerate, however low the symmetry of the site. This is Kramers' theorem. For one electron in an orbitally nondegenerate state with moderate spin-orbit mixing, the doublet remains close to a spin one-half, and keeps both its linear splitting and its transverse matrix element.

For even $N$ a nondegenerate state is allowed. It then returns to itself under $\Theta$, apart from a phase. Spin changes sign under time reversal, so

$$\langle\mathbf S\rangle=-\langle\mathbf S\rangle=0 .$$

The same holds for orbital angular momentum. A field can still mix in excited states $k$. With magnetic-moment operator $M_z$, this mixing contributes

$$\Delta E_0=-B^2\sum_{k\ne0}\frac{|\langle k|M_z|0\rangle|^2}{E_k-E_0}.$$

The orbital diamagnetic term adds another shift of order $B^2$. Both describe induced moments, but neither supplies a second level at energy $h\nu$. Even electron number alone does not ensure silence; the nondegenerate ground state and the large gap do.

## Why the neutral vacancy pairs its electrons

A small model shows where that gap comes from. Let four equivalent orbitals $\phi_i$, one on each Hf-facing side of the vacancy, be connected by hopping $-t$ with $t>0$. Two electrons in the same orbital cost a repulsion $U$.

One electron spread evenly over the four orbitals receives $-t$ from each of three neighbours, so its energy is $-3t$. This is the $a_1$ level. In the three other combinations the amplitudes sum to zero; the three neighbours of a site then add up to minus its own amplitude, and the energy is $+t$. These form the $t_2$ level.

A two-electron singlet has a symmetric spatial function. Write $|ii\rangle=\phi_i\phi_i$ and $|ij\rangle=(\phi_i\phi_j+\phi_j\phi_i)/\sqrt2$. In this basis the hopping elements are all negative or zero, so the lowest singlet has coefficients of one sign and is fully symmetric. It is built from

$$|D\rangle=\tfrac12\sum_i|ii\rangle,\qquad |C\rangle=\tfrac1{\sqrt6}\sum_{i<j}|ij\rangle .$$

Hopping out of a doubly occupied orbital gives $T|ii\rangle=-\sqrt2\,t\sum_{j\ne i}|ij\rangle$. In the sum over $i$ each pair appears twice, hence

$$T|D\rangle=-\sqrt2\,t\sum_{i<j}|ij\rangle=-\sqrt{12}\,t\,|C\rangle .$$

From a pair $|ij\rangle$, either electron can move to either of two empty orbitals. These four moves give $\langle C|T|C\rangle=-4t$. Repulsion acts in $|D\rangle$ alone, so

$$H_S=\begin{pmatrix}U&-\sqrt{12}\,t\\-\sqrt{12}\,t&-4t\end{pmatrix}.$$

Its lower eigenvalue is

$$E_S=\frac{U-4t}{2}-\sqrt{\left(\frac{U+4t}{2}\right)^2+12t^2}.$$

A triplet has an antisymmetric spatial function. It cannot put both electrons in one orbital, so $U$ drops out, and it cannot put both in $a_1$. Its lowest energy is $E_T=-3t+t=-2t$. Subtracting,

$$J=E_T-E_S=\sqrt{\left(\frac{U+4t}{2}\right)^2+12t^2}-\frac U2 .$$

At $U=0$ this is $4t$, the cost of lifting one electron from $a_1$ to $t_2$. For large $U$ the root tends to $U/2+2t$, and $J$ tends to $2t$. Since $dJ/dU<0$, repulsion weakens the pairing but does not reverse it here. The result depends on $t>0$: for the opposite sign the threefold level is lowest, and the closed-shell argument fails.

Take the round values $t=0.50$ eV and $U=2.0$ eV. The one-electron levels are $-1.5$ and $+0.5$ eV, and

$$J=\sqrt{2^2+12(0.5)^2}-1=\sqrt7-1=1.65\ \mathrm{eV}.$$

This is about 42,000 microwave quanta. Counting the spin Zeeman energy alone, a field would need to reach $J/(g_e\mu_B)\approx14{,}200$ T to bring the lowest triplet below the singlet. At such fields the flux through the vacancy changes $J$ itself; for orbitals 2.2 Å from the centre the crossing falls nearer 11,000 T, still far beyond any EPR field.

The singlet is not purely two electrons in $a_1$. That configuration is $\frac12|D\rangle+\frac{\sqrt3}{2}|C\rangle$, and its weight in the ground state is 0.97. Electron correlation supplies the rest without creating a spin. "Closed-shell" is thus a good approximate label, while the cause of silence is the singlet.

To see the effect of low symmetry, the model was diagonalized numerically with random site energies within $\pm0.2$ eV and random spin-dependent hopping components within $\pm0.1$ eV that respect time reversal. In the draw reported here the one-electron doublet remained, with spin-only $g$ values between 1.96 and 1.99 for fields along three axes; other draws give 1.94 to 2.00. The orbital moment, which this coupling leaves out, would spread $g$ over roughly 1.9 to 2.1 for orbitals 2.2 Å from the centre. The two-electron ground state stayed nondegenerate, 1.50 eV below its first excitation (1.35 to 1.57 eV in other draws). Zeeman energies $g_e\mu_BB$ of 0.01 and 0.02 eV shifted it by $-1.34\times10^{-6}$ and $-5.37\times10^{-6}$ eV, a factor of four, as the $B^2$ law requires. Scaled to the working field, this spin part of the shift is about $-2\times10^{-11}$ eV. The orbital part, for orbitals 2.2 Å from the centre, is about $+7\times10^{-11}$ eV. Both are negligible against $h\nu$.

## When a neutral vacancy can become visible

Heat populates the triplet. Let $x=h\nu/kT$ and neglect zero-field splitting. The lowest triplet has three orbital states, and within each of them $S_x$ connects $m=-1$ to 0 and 0 to $+1$ with squared element $1/2$. The intermediate population cancels:

$$W_0=\frac32\left[(p_{-1}-p_0)+(p_0-p_{+1})\right]=\frac32(p_{-1}-p_{+1}).$$

For $J\gg kT$ the partition function is nearly that of the singlet alone, so $p_m\approx e^{-J/kT}e^{-mx}$. For small $x$ this gives $W_0\approx3x\,e^{-J/kT}$. In the same limit $W_+\approx x/8$, and

$$\frac{W_0}{W_+}\approx24\,e^{-J/kT}.$$

With $J=1.65$ eV at 300 K the ratio is $5\times10^{-27}$, which is negligible for any film.

Now reduce the hopping to 0.020 eV, keeping $U$, temperature and frequency fixed. The gap falls to 0.042 eV, comparable with $kT$. Full diagonalization gives $W_0/W_+=1.64$: the neutral vacancy absorbs more strongly than the singly charged one. The approximate formula would give about 4.7, mainly because it ignores the depletion of the singlet, which alone lowers the ratio to 1.57; the upper triplet adds the rest. The charge and electron number have not changed; the pairing has. A zero-field splitting would move and spread these triplet lines, so they need not lie near the $V_O^{+}$ line.

## How many vacancies are singly charged?

An allowed transition is of little use if $V_O^{+}$ is rare. Let $E(N)$ be the energy of the vacancy with $N$ electrons, and define

$$U_{\rm eff}=E(2)+E(0)-2E(1).$$

For fixed atoms the model gives $-2.646+0+3.000=0.354$ eV. Let the lattice respond through one coordinate $Q$ that couples to the electron number, with energy $E_R(Q^2-2NQ)$. The minimum is at $Q=N$ and equals $-N^2E_R$. The second difference of this term is $-4E_R+2E_R$, so

$$U_{\rm eff}=0.354\ \mathrm{eV}-2E_R .$$

Set $E(0)=0$ and let $\mu$ be the electron chemical potential on the same energy scale. Ignoring excited electronic states, the statistical weights are

$$w_0=1,\quad w_1=2e^{[\mu-E(1)]/kT},\quad w_2=e^{[2\mu-E(2)]/kT}.$$

The factor 2 counts the spin directions of $V_O^{+}$. With $\delta=\mu-E(2)/2$, the even states together have weight $w_0+w_2=2e^{\delta/kT}\cosh(\delta/kT)$, while $w_1=2e^{\delta/kT}e^{U_{\rm eff}/2kT}$. The singly charged fraction is therefore

$$f_+=\frac{1}{1+e^{-U_{\rm eff}/2kT}\cosh(\delta/kT)} .$$

It is largest at $\delta=0$. For $E_R=0.10$ eV, $U_{\rm eff}=+0.154$ eV and the maximum fraction is 0.95. For $E_R=0.30$ eV, $U_{\rm eff}=-0.246$ eV and the maximum is 0.0086. In the second case two $V_O^{+}$ lower their energy by becoming one $V_O^{0}$ and one $V_O^{2+}$, both silent. Most vacancies are then hidden at any Fermi level.

## From an allowed line to a measurable film

Spin-orbit coupling moves the line. Suppose that $L_z$ connects the occupied orbital to one at energy $\Delta$ above it, with squared matrix element $l^2$, and let $\zeta$ be the spin-orbit energy. For spin $m=\pm1/2$ the coupling has magnitude $l|\zeta m+\mu_BB|$, so to second order

$$E_m=g_e\mu_BBm-\frac{l^2(\zeta m+\mu_BB)^2}{\Delta}.$$

The cross term is $-2l^2\zeta m\mu_BB/\Delta$. It adds to the Zeeman term and gives

$$g_z\approx g_e-\frac{2l^2\zeta}{\Delta}.$$

This coupling vanishes between $a_1$ and $t_2$ at an ideal tetrahedral site, but a distorted site permits it. With the rough values $l^2=0.10$, $\zeta=0.30$ eV and $\Delta=2.0$ eV, the shift is $-0.03$. The resonance moves from 339 to 344 mT. If the other axes keep $g_e$, a polycrystalline film spreads its signal over about 5.2 mT, used here as the line width. The same coupling lowers $g$ on those axes by about 0.002 at second order in $\zeta$, which would reduce the spread to 4.8 mT.

Consider a film 10 nm thick and 0.30 cm² in area, with $10^{20}$ vacancies per cm³. It contains

$$10^{20}\times10^{-6}\times0.30=3.0\times10^{13}$$

vacancies. Hf nuclei with spin split the line. Taking a rough 68% of Hf nuclei as spinless, the fraction of vacancies with four spinless neighbours is $0.68^4=0.21$. If the hyperfine splitting is much larger than the line width, as assumed here, these form most of the central line. With a smaller splitting the lines overlap, and more spins contribute near the centre. A rough instrument limit of $10^{11}$ spins per mT of width becomes $5.2\times10^{11}$ spins.

| Lattice relaxation | $V_O^{+}$ spins | In central line | Against limit |
|---|---:|---:|---|
| $E_R=0.10$ eV | $2.9\times10^{13}$ | $6.1\times10^{12}$ | 12 times above |
| $E_R=0.30$ eV | $2.6\times10^{11}$ | $5.5\times10^{10}$ | 9 times below |

Both rows use the most favourable Fermi level and the same total number of vacancies. One film would show a signal and the other would not. Both rows also assume that negative charge elsewhere in the film compensates the vacancies, whose mean charge at $\delta=0$ is $+1$. Without compensation, a uniform charge density $\rho$ in a film of thickness $d$ between grounded electrodes raises the potential at the centre by $\rho d^2/(8\varepsilon)$. For $10^{20}$ charges per cm³, $d=10$ nm and a relative permittivity of 20, this is about 1.1 V. That value is an upper bound, because the rising potential refills the vacancies and removes charge from the middle of the film. Solved self-consistently with the electrodes at $\delta=0$ and $E_R=0.10$ eV, the potential reaches about 0.16 V and the mean $f_+$ falls from 0.95 to about 0.28. The favourable Fermi level then does not hold throughout the film, and the $V_O^{+}$ numbers in the table would be too high.

Close pairs, dipolar fields and spin relaxation can also weaken or broaden the line. For random placement, the fraction of vacancies with a neighbour within 1 nm is $1-\exp(-4\pi n r^3/3)=0.34$, where $n=0.1$ nm$^{-3}$ and $r=1$ nm. If all of these were lost to singlet pairing between vacancies, about a third of the signal would go. The dipolar field scale $(\mu_0/4\pi)g_e\mu_Bn$ is 0.19 mT. Random placement gives a half-width a few times larger, still well below the powder spread. Spin relaxation may matter more: exponential decay with time $T_2$ gives a field half-width $\hbar/(g_e\mu_BT_2)$, which reaches 5.2 mT at $T_2=1.1$ ns. Faster relaxation at room temperature would broaden the line further.

## Reading the model against a real device

The energies are round model parameters for a wide-gap oxide with Hf 5d states, not calculated levels of HfO2. Real oxygen sites have three or four Hf neighbours at unequal distances, and the vacancy density is likewise a chosen round value, well under one percent of the oxygen sites. The sign of $U_{\rm eff}$ for a particular phase and site must come from a separate calculation or experiment. The favourable Fermi level is not assured in a capacitor, where the electrodes, trapped charge and the vacancies' own charge all affect it. For $E_R=0.10$ eV, moving it by $\delta=0.20$ eV lowers $f_+$ from 0.95 to about 0.017. The central line then holds about $1.1\times10^{11}$ spins, below the assumed limit. This shift outweighs the pair correction.

## What to do in practice

- **Treat a null result as a bound on visible spins.** Convert it to a total vacancy density only if the charge-state fraction is known.
- **Change the charge state.** Illumination or carrier injection can create $V_O^{+}$ from either silent state if it supplies the required ionization or capture. A signal that appears and later decays supports a charge-conversion explanation, but does not by itself identify the defect.
- **Cool the sample.** At fixed $V_O^{+}$ number, polarization grows nearly as $1/T$ while $h\nu\ll kT$, and slower relaxation may narrow the line. If the charge states stay in equilibrium, however, strong cooling removes $V_O^{+}$ for negative $U_{\rm eff}$ at any Fermi level. For positive $U_{\rm eff}$ it does so only if an outside reservoir holds the Fermi level at $2|\delta|>U_{\rm eff}$. If a fixed compensating charge sets the mean vacancy charge $\bar q$ instead, $\delta$ moves with temperature and $f_+$ tends to the smaller of $\bar q$ and $2-\bar q$, so $V_O^{+}$ survives cooling.
- **Fit the whole spectrum.** Use an anisotropic $g$ and Hf hyperfine structure, and measure a reference without the hafnia film to separate spins in the substrate and electrodes.
- **Keep triplets in mind.** If $J$ may be comparable with $kT$, or the ground state may be a triplet, a signal cannot be assigned to $V_O^{+}$ from electron counting alone.
